# Ripple of a 1/f spectrum built from one Lorentzian per decade: verification in Python

```python
# Result under test: equal-variance Lorentzians, one per decade of relaxation
# time tau, give frequency*spectrum = (variance/ln10)*(1 + ripple), where
# ripple = 2*sum_n sech(n*pi^2/ln10)*cos(2*pi*n*log10(2*pi*f*tau_0)).
# f: frequency (Hz); spectra are one-sided; tau_0: any one time of the ladder.
# Example: oxide traps in a silicon transistor, depths z in nm from the channel.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import expm

pi = np.pi
LN10 = np.log(10.0)


def sech(x):
    return 1.0 / np.cosh(x)


def f_times_S(f, taus, variances):
    f = np.atleast_1d(np.asarray(f, dtype=float))[:, None]
    terms = 4 * variances * taus / (1 + (2 * pi * f * taus) ** 2)
    return (f * terms).sum(axis=1)


def ripple_series(log10_x, spacing=1.0):
    n = np.arange(1, 30)[:, None]
    a = sech(n * pi**2 / (spacing * LN10))
    return 1 + 2 * (a * np.cos(2 * pi * n * log10_x / spacing)).sum(axis=0)


# Two-state trap: covariance from the master equation
capture, emission = 0.7, 1.9
generator = np.array([[-capture, emission], [capture, -emission]])
p_full = capture / (capture + emission)
for t in (0.0, 0.3, 1.1):
    stay_full = expm(generator * t)[1, 1]
    covariance = p_full * stay_full - p_full**2
    expected = p_full * (1 - p_full) * np.exp(-(capture + emission) * t)
    assert abs(covariance - expected) < 1e-12

# Lorentzian: cosine transform of an exponential covariance
for f in (0.05, 0.3, 1.0):
    tau = 0.8
    integral = quad(lambda t: 4 * np.exp(-t / tau) * np.cos(2 * pi * f * t),
                    0, 40 * tau, limit=500)[0]
    assert abs(f * integral - f_times_S(f, np.array([tau]), 1.0)[0]) < 1e-8

# Fourier integral of sech
for n in (1, 2):
    w = 2 * pi * n / LN10
    direct = 2 * quad(lambda u: sech(u) * np.cos(w * u), 0, 40, limit=500)[0]
    assert abs(direct - pi * sech(pi * w / 2)) < 1e-8

# Ripple of a practically infinite ladder, several spacings
half_swing = {}
for spacing in (0.5, 1.0, 1.5, 2.0):
    ladder = 10.0 ** (spacing * np.arange(-40, 41))
    y = np.linspace(0, spacing, 2001)
    direct = f_times_S(10**y / (2 * pi), ladder, 1.0) * spacing * LN10
    assert np.max(np.abs(direct - ripple_series(y, spacing))) < 1e-10
    half_swing[spacing] = (direct.max() - direct.min()) / 2
    odd = np.arange(1, 30, 2)
    formula = 2 * sech(odd * pi**2 / (spacing * LN10)).sum()
    assert abs(half_swing[spacing] - formula) < 1e-10
    if spacing == 1.0:
        assert np.argmin(direct) == 1000
        assert np.argmax(direct) in (0, 2000)
        peak_ratio, trough_ratio = direct.max(), direct.min()
harmonics = sech(np.arange(1, 30) * pi**2 / LN10)
orders = np.arange(2, 30)
monotone_ratio = (orders**2 * harmonics[1:]).sum() / harmonics[0]
assert monotone_ratio < 1
assert abs(half_swing[1.0] - 0.055) < 0.0005

# Each decade of frequency carries the variance of one trap
wide = 10.0 ** np.arange(-20, 21)
for start in (1.0, 2.7):
    power = quad(lambda f: f_times_S(f, wide, 1.0)[0] / f,
                 start, 10 * start, epsabs=1e-10)[0]
    assert abs(power - 1) < 1e-8

# Example parameters: rough typical values
T = 300.0            # K
t_ox = 6.0           # nm
area = 0.5           # um^2
barrier = 3.1        # eV
mass_ratio = 0.4     # tunnelling mass / free electron mass
tau_prefactor = 1e-10  # s
field = 1.0          # MV/cm
gm = 1e-4            # S
eps_r = 3.9
q, kB = const.e, const.k
kT = kB * T / q      # eV
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * q) / const.hbar * 1e-9
step_nm = LN10 / (2 * kappa)
taus = 10.0 ** np.arange(-6, 3)
depths = np.log(taus / tau_prefactor) / (2 * kappa)

# Tunnelling exponent: exact transmission through a flat barrier
k_out = 3.0          # 1/nm


def transmission(width):
    back = expm(-width * np.array([[0, 1], [kappa**2, 0]]))
    psi, slope = back @ np.array([1, 1j * k_out])
    return 1 / abs((psi + slope / (1j * k_out)) / 2) ** 2


decades = np.log10(transmission(1.0) / transmission(1.0 + step_nm))
assert abs(decades - 1) < 1e-4

# Threshold step of a charge sheet: integrate Gauss's law through the oxide
eps = eps_r * const.epsilon_0
dV_interface = q * t_ox * 1e-9 / (eps * area * 1e-12)   # V
s_nm = np.linspace(0, t_ox, 12001)
for z in (depths[0], depths[-1]):
    sheet = np.exp(-((s_nm - z) / 0.02) ** 2 / 2) / (0.02 * np.sqrt(2 * pi))
    enclosed = cumulative_trapezoid(sheet, s_nm, initial=0)
    volt = q / (eps * area * 1e-12) * np.trapezoid(enclosed, s_nm) * 1e-9 \
        if hasattr(np, "trapezoid") else \
        q / (eps * area * 1e-12) * np.trapz(enclosed, s_nm) * 1e-9
    assert abs(volt / (dV_interface * (1 - z / t_ox)) - 1) < 1e-5

variance = dV_interface**2 / 4 * 1e12                 # uV^2
mean_fS = variance / LN10
f_corner = 1 / (2 * pi * taus[4])
f_mid = f_corner * np.sqrt(10)
fS_peak, fS_trough = f_times_S([f_corner, f_mid], taus, variance)
assert abs(fS_peak / mean_fS - peak_ratio) < 1e-4
assert abs(fS_trough / mean_fS - trough_ratio) < 2e-4
x = 2 * pi * f_corner * taus
peak_terms = x / (1 + x**2)

# Finite ladder: deficit inside the band two decades from each end corner
f_low = 100 / (2 * pi * taus[-1])
f_high = 0.01 / (2 * pi * taus[0])
band = np.geomspace(f_low, f_high, 801)
finite = f_times_S(band, taus, 1.0) * LN10
deficit = ripple_series(np.log10(2 * pi * band)) - finite
bound = 2 * LN10 / (9 * pi) * (2 * pi * band * taus[0]
                              + 1 / (2 * pi * band * taus[-1]))
assert np.all(deficit > 0) and np.all(deficit < bound + 1e-12)

# Uniform trap density giving the same variance per decade
energy_width = quad(lambda E: sech(E / (2 * kT)) ** 2 / 4, -1, 1,
                    points=[0], limit=200)[0]
assert abs(energy_width / kT - 1) < 1e-6
density = 0.25 / (kT * area * 1e-8 * step_nm * 1e-7)  # 1/(cm^3 eV)

# Neglected: depth dependence of the threshold step
weights = (1 - depths / t_ox) ** 2
pair = f_times_S([f_corner / np.sqrt(10), f_mid], taus, variance * weights)
tilt = pair[1] / pair[0] - 1
assert abs(tilt - np.expm1(2 * step_nm / (t_ox - depths[4]))) < 0.01

# Neglected: random placement at the same mean density
rng = np.random.default_rng(7)
samples, span = 40000, 12.0
counts = rng.poisson(span, samples)
places = rng.uniform(-span / 2, span / 2, (samples, counts.max())) * LN10
present = np.arange(counts.max()) < counts[:, None]
sums = (sech(places) * present).sum(axis=1)
scatter_mc = sums.std() / sums.mean()
scatter = np.sqrt(2 * LN10) / pi
assert abs(scatter_mc - scatter) < 0.02

# Neglected: barrier bent by the oxide field (1 MV/cm = 0.1 V/nm)
slope_field = 0.1 * field


def bent_exponent(z):
    return 2 * kappa * quad(
        lambda s: np.sqrt(1 - slope_field * s / barrier), 0, z)[0]


bent_taus = tau_prefactor * np.exp([bent_exponent(z) for z in depths])
decade = f_corner * 10 ** (np.arange(400) / 400 - 0.5)
field_change = f_times_S(decade, bent_taus, 1.0).mean() * LN10 - 1
local = 1 / np.sqrt(1 - slope_field * depths[4] / barrier) - 1
assert abs(field_change - local) < 0.004

# Neglected: level offset, activation spread, gate exchange, thermal noise
offset = 0.05        # eV
offset_factor = sech(offset / (2 * kT)) ** 2
activation_shift = offset / (kT * LN10)
gate_ratio = np.exp(-2 * kappa * (t_ox - 2 * depths[-1]))
thermal = 4 * kB * T * (2 / 3) / gm * 1e12            # uV^2/Hz
thermal_share = thermal * f_high / mean_fS

print(f"pi^2/ln10 = {pi**2 / LN10:.4f}")
for n in (1, 2, 3):
    print(f"harmonic {n} relative amplitude = {200*harmonics[n-1]:.5f} %")
print(f"peak / mean = {peak_ratio:.5f}")
print(f"trough / mean = {trough_ratio:.5f}")
print(f"half peak-to-trough / mean = {100*half_swing[1.0]:.4f} %")
print(f"monotonicity ratio (must be < 1) = {monotone_ratio:.4f}")
for d in (0.5, 1.5, 2.0):
    print(f"half swing, spacing {d} decades = {100*half_swing[d]:.3f} %")
print(f"temperature = {T:.0f} K, kT = {1000*kT:.2f} meV")
print(f"oxide thickness = {t_ox:.1f} nm, gate area = {area:.1f} um^2")
print(f"relative permittivity of oxide = {eps_r:.1f}")
print(f"barrier = {barrier:.1f} eV, mass ratio = {mass_ratio:.1f}")
print(f"time prefactor = {tau_prefactor:.0e} s")
print(f"kappa = {kappa:.3f} 1/nm")
print(f"depth step per decade = {step_nm:.4f} nm")
print(f"number of traps = {len(taus)}")
print(f"shortest, longest time = {taus[0]:.0e}, {taus[-1]:.0e} s")
print(f"shallowest, middle, deepest trap = {depths[0]:.3f}, "
      f"{depths[4]:.3f}, {depths[-1]:.3f} nm")
print(f"threshold step at interface = {dV_interface*1e6:.2f} uV")
print(f"variance per trap = {variance:.1f} uV^2")
print(f"mean of f*S = {mean_fS:.1f} uV^2")
print(f"middle corner frequency = {f_corner:.2f} Hz")
print(f"next midpoint frequency = {f_mid:.2f} Hz")
print(f"f*S at corner = {fS_peak:.1f} uV^2")
print(f"f*S at midpoint = {fS_trough:.1f} uV^2")
print(f"x/(1+x^2) at corner: own trap = {peak_terms[4]:.5f}")
print(f"x/(1+x^2) at corner: each neighbour = {peak_terms[5]:.5f}")
print(f"x/(1+x^2) at corner: sum of all = {peak_terms.sum():.5f}")
print(f"mean of that sum, pi/(2 ln10) = {pi/(2*LN10):.5f}")
print(f"usable band = {f_low:.3f} to {f_high:.0f} Hz")
print(f"largest end deficit in band = {100*deficit.max():.3f} % of mean")
print(f"equivalent trap density = {density:.2e} 1/(cm^3 eV)")
print(f"depth weight of variance: shallowest = {weights[0]:.3f}")
print(f"depth weight of variance: middle = {weights[4]:.3f}")
print(f"depth weight of variance: deepest = {weights[-1]:.3f}")
print(f"rise of f*S per decade from depth weight = {100*tilt:.2f} %")
print(f"random placement scatter, formula = {100*scatter:.1f} %")
print(f"random placement scatter, sampled = {100*scatter_mc:.1f} %")
print(f"level offset and activation spread = {1000*offset:.0f} meV")
print(f"variance factor at that offset = {offset_factor:.3f}")
print(f"time shift from that spread = {activation_shift:.2f} decades")
print(f"oxide field = {field:.1f} MV/cm")
print(f"change of mean f*S from barrier bending (WKB) = {100*field_change:.2f} %")
print(f"gate/channel rate ratio, deepest trap, zero field = {gate_ratio:.1e}")
print(f"transconductance = {gm*1000:.1f} mS")
print(f"thermal noise = {thermal:.2e} uV^2/Hz")
print(f"thermal/trap noise at top of band, equal variances = {100*thermal_share:.3f} %")
print("tests ok")
```

Running it gives:

```
pi^2/ln10 = 4.2863
harmonic 1 relative amplitude = 5.50117 %
harmonic 2 relative amplitude = 0.07569 %
harmonic 3 relative amplitude = 0.00104 %
peak / mean = 1.05578
trough / mean = 0.94573
half peak-to-trough / mean = 5.5022 %
monotonicity ratio (must be < 1) = 0.0568
half swing, spacing 0.5 decades = 0.076 %
half swing, spacing 1.5 decades = 22.964 %
half swing, spacing 2.0 decades = 46.931 %
temperature = 300 K, kT = 25.85 meV
oxide thickness = 6.0 nm, gate area = 0.5 um^2
relative permittivity of oxide = 3.9
barrier = 3.1 eV, mass ratio = 0.4
time prefactor = 1e-10 s
kappa = 5.705 1/nm
depth step per decade = 0.2018 nm
number of traps = 9
shortest, longest time = 1e-06, 1e+02 s
shallowest, middle, deepest trap = 0.807, 1.614, 2.422 nm
threshold step at interface = 55.68 uV
variance per trap = 775.0 uV^2
mean of f*S = 336.6 uV^2
middle corner frequency = 15.92 Hz
next midpoint frequency = 50.33 Hz
f*S at corner = 355.3 uV^2
f*S at midpoint = 318.3 uV^2
x/(1+x^2) at corner: own trap = 0.50000
x/(1+x^2) at corner: each neighbour = 0.09901
x/(1+x^2) at corner: sum of all = 0.72022
mean of that sum, pi/(2 ln10) = 0.68219
usable band = 0.159 to 1592 Hz
largest end deficit in band = 0.163 % of mean
equivalent trap density = 9.58e+16 1/(cm^3 eV)
depth weight of variance: shallowest = 0.749
depth weight of variance: middle = 0.534
depth weight of variance: deepest = 0.356
rise of f*S per decade from depth weight = 9.63 %
random placement scatter, formula = 68.3 %
random placement scatter, sampled = 68.5 %
level offset and activation spread = 50 meV
variance factor at that offset = 0.441
time shift from that spread = 0.84 decades
oxide field = 1.0 MV/cm
change of mean f*S from barrier bending (WKB) = 2.65 %
gate/channel rate ratio, deepest trap, zero field = 1.9e-06
transconductance = 0.1 mS
thermal noise = 1.10e-04 uV^2/Hz
thermal/trap noise at top of band, equal variances = 0.052 %
tests ok
```
